# Electron localisation function of Xe, Rn and Og with spin–orbit splitting: verification in Python

```python
# Radial electron localisation function (ELF) of Xe, Rn, Og; Kohn-Sham LDA, Hartree units.
# ELF = 1/(1+chi^2), chi = D/D0, D = tau - rho'^2/(8 rho), D0 = CF rho^(5/3),
# tau = 1/2 sum |grad psi|^2 over all four spinor components.  Closed shells:
#   rho = sum w R^2/(4 pi), tau = sum w [R'^2 + l(l+1) R^2/r^2]/(8 pi), w = 2|kappa|,
#   R = P/r (angular label kappa) or Q/r (label -kappa), Q = (phi' + kappa phi/r)/(2c).
# Levels: NR Schroedinger; SF spin-free modified Dirac (lam=0); Dirac (lam=1), with
# small-component potential matrix W_sf + lam (W_kappa - W_sf), W_sf = j-average.
# Under test: valence contrast (last ELF maximum minus preceding minimum) falls
# Xe > Rn > Og, its spin-orbit loss grows along the series and is O(lam^2).
import math
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.linalg import eigh, cholesky, solve_triangular
from scipy.interpolate import BSpline, CubicSpline
from scipy.integrate import solve_ivp
from scipy.signal import find_peaks
from scipy.special import erf, lpmv
from pyscf import gto, dft, scf as pscf
from pyscf.dft import libxc

pscf.hf.MUTE_CHKFILE = True
C = 1/const.fine_structure
BOHR_FM = const.physical_constants['Bohr radius'][0]*1e15
EV = const.physical_constants['Hartree energy in eV'][0]
CF = 0.3*(3*np.pi**2)**(2/3)
l_of = lambda k: k if k > 0 else -k-1

class Channel:
    """Matrices for one l from basis values f, df on quadrature (r, w)."""
    def __init__(s, f, df, r, w, l):
        s.f, s.w, s.l = f, w[:, None], l
        s.S = f.T@(s.w*f)
        s.T = 0.5*(df.T@(s.w*df) + l*(l+1)*f.T@(s.w*f/r[:, None]**2))
        one = np.eye(len(s.S))
        s.XS = solve_triangular(cholesky(s.S, lower=True), one, lower=True).T
        s.XT = solve_triangular(cholesky(s.T/(2*C*C), lower=True), one, lower=True).T
        s.kappas = [-1] if l == 0 else [l, -l-1]
        s.F = f@s.XS
        s.G = {k: (df + k*f/r[:, None])@s.XT/(2*C) for k in s.kappas}
        s.off = s.XS.T@s.T@s.XT
    def levels(s, V, lam, nlev, Z):
        wv, nb, out = s.w*V[:, None], len(s.S), {}
        if lam is None:   # shift-and-invert keeps precision on the graded mesh
            mu, a = eigh(s.S, s.T + s.f.T@(wv*s.f) + Z*Z*s.S)
            mu, a = mu[::-1][:nlev], a[:, ::-1][:, :nlev]
            a = a/np.sqrt(np.einsum('ij,ik,kj->j', a, s.S, a))
            return {k: (1/mu - Z*Z, a, 0*a, (s.f@a)**2) for k in s.kappas}
        VL = s.F.T@(wv*s.F)
        W = {k: g.T@(wv*g) for k, g in s.G.items()}
        Wsf = sum(abs(k)*W[k] for k in W)/(2*s.l+1)
        sol = None
        for k in s.kappas:
            if sol is None or lam != 0:
                low = Wsf + lam*(W[k]-Wsf) - 2*C*C*np.eye(nb)
                sol = np.linalg.eigh(np.block([[VL, s.off], [s.off.T, low]]))
            sel = np.where(sol[0] > -C*C)[0][:nlev]
            a, b = sol[1][:nb, sel], sol[1][nb:, sel]
            out[k] = (sol[0][sel], s.XS@a, s.XT@b, (s.F@a)**2 + (s.G[k]@b)**2)
        return out

class Mesh:
    def __init__(s, nint, r0=2e-4, rmax=25.0, deg=7, ng=10):
        ed = r0*np.expm1(np.linspace(0, np.log(rmax/r0+1), nint+1)); ed[-1] = rmax
        s.spl = BSpline(np.r_[np.zeros(deg), ed, np.full(deg, rmax)], np.eye(nint+deg), deg)
        xg, s.wg = leg.leggauss(ng)
        s.half = np.diff(ed)/2
        s.r = ((ed[:-1]+s.half)[:, None] + s.half[:, None]*xg).ravel()
        s.w = (s.half[:, None]*s.wg).ravel()
        s.part = leg.legvander(xg, ng)@leg.legint(np.linalg.inv(leg.legvander(xg, ng-1)), lbnd=-1)
        B, dB = s.spl(s.r), s.spl(s.r, nu=1)
        s.chan = [Channel(B[:, l+1:-1], dB[:, l+1:-1], s.r, s.w, l) for l in range(4)]
    def cumul(s, y):
        Y = y.reshape(len(s.half), -1); tot = s.half*(Y@s.wg)
        return (s.half[:, None]*(Y@s.part.T) + (np.cumsum(tot)-tot)[:, None]).ravel()

def orbitals(m, V, shells, lam, Z):
    orbs = {}
    for l, cnt in enumerate(shells):
        for k, (e, a, b, dens) in m.chan[l].levels(V, lam, cnt, Z).items():
            for i in range(cnt):
                orbs[(l+1+i, k)] = (e[i], a[:, i], b[:, i], dens[:, i])
    return orbs

rms_of = lambda A: (0.836*A**(1/3) + 0.570)/BOHR_FM

def run_scf(m, Z, A, shells, lam, vee=None):
    r, w = m.r, m.w
    vn = -Z/r if A is None else -Z*erf(math.sqrt(1.5)*r/rms_of(A))/r
    if vee is None:
        vee = (Z - np.maximum(Z/(1+0.53625*r*Z**(1/3)/0.8853)**2, 1))/r
    hv, hr = [], []
    for it in range(150):
        orbs = orbitals(m, vn+vee, shells, lam, Z)
        n = sum(2*abs(k)*o[3] for (_, k), o in orbs.items())
        vh = m.cumul(n)/r + np.sum(w*n/r) - m.cumul(n/r)
        exc, vxc = libxc.eval_xc('lda,vwn', n/(4*np.pi*r*r), spin=0, deriv=1)[:2]
        res = vh + np.ravel(vxc[0]) - vee
        if np.sum(w*n*abs(res)) < 1e-5:
            E = sum(2*abs(k)*o[0] for (_, k), o in orbs.items()) + np.sum(w*n*(vh/2+exc-vee))
            return dict(orbs=orbs, n=n, vee=vee, V=vn+vee, E=E)
        hv, hr = (hv+[vee])[-8:], (hr+[res])[-8:]
        vee = vee + 0.4*res
        if it >= 3:
            dv, dr, wt = np.diff(hv, axis=0).T, np.diff(hr, axis=0).T, np.sqrt(w*(n+1e-2))
            vee = vee - (dv+0.4*dr)@np.linalg.lstsq(dr*wt[:, None], res*wt, rcond=1e-10)[0]
    raise AssertionError('SCF not converged')

def parts(m, orbs, x, small=True):
    """(n, kappa, is_small) -> (angular label, R, dR/dr)."""
    B = [m.spl(x, nu=j) for j in range(3)]; out = {}
    for (n, k), (_, a, b, _) in orbs.items():
        f = [y[:, l_of(k)+1:-1] for y in B]
        P, dP = f[0]@a, f[1]@a
        out[(n, k, 0)] = (k, P/x, dP/x - P/x**2)
        if small:
            p0, p1, p2 = f[0]@b, f[1]@b, f[2]@b
            Q, dQ = (p1+k*p0/x)/(2*C), (p2+k*p1/x-k*p0/x**2)/(2*C)
            out[(n, k, 1)] = (-k, Q/x, dQ/x - Q/x**2)
    return out

def elf_from(rho, g2, tau):
    return 1/(1+((tau-g2/(8*rho))/(CF*rho**(5/3)))**2)

def fields(pt, x):
    rho = sum(2*abs(k)*R*R for k, R, d in pt.values())/(4*np.pi)
    drho = sum(4*abs(k)*R*d for k, R, d in pt.values())/(4*np.pi)
    cen = sum(abs(k)*l_of(k)*(l_of(k)+1)*R*R for k, R, d in pt.values())/(4*np.pi*x*x)
    tau = sum(abs(k)*d*d for k, R, d in pt.values())/(4*np.pi) + cen
    return dict(rho=rho, drho=drho, tau=tau, cen=cen, elf=elf_from(rho, drho**2, tau))

def pair_term(p, q, rho):
    return 4*abs(p[0]*q[0])*(p[1]*q[2]-q[1]*p[2])**2/(2*(4*np.pi)**2*rho)

xs = np.geomspace(0.02, 8, 4000)
def extrema(e):
    pk = find_peaks(e, prominence=1e-3)[0][-3:]
    mn = [pk[i] + np.argmin(e[pk[i]:pk[i+1]]) for i in range(2)]
    return dict(imax=pk[2], imin=mn[1], imax2=pk[1], C=e[pk[2]]-e[mn[1]], C2=e[pk[1]]-e[mn[0]])

mesh = Mesh(70)
print(f"c = {C:.6f} a.u., CF = {CF:.6f}, 1 Eh = {EV:.4f} eV")
# Sommerfeld levels, point nucleus
worst = 0
for l in range(4):
    for k, o in mesh.chan[l].levels(-54/mesh.r, 1, 2, 54).items():
        for i in range(2):
            den = l+1+i-abs(k)+math.sqrt(k*k-(54/C)**2)
            dev = abs(o[0][i]/(C*C*((1+(54/C/den)**2)**-0.5-1))-1); worst = max(worst, dev)
            assert dev < (1e-4 if abs(k) == 1 else 1e-6)  # r^gamma singularity for |kappa|=1
print(f"test Sommerfeld Z=54: max relative error {worst:.1e}")
# radial matrices against analytic 3D integrals in the same Gaussian p basis
al = 2*3.0**np.arange(10); r = mesh.r[:, None]; g = np.exp(-al*r*r)
gch = Channel(r*r*g, (2*r-2*al*r**3)*g, mesh.r, mesh.w, 1)
mol = gto.M(atom='Xe 0 0 0', basis={'Xe': [[1, [a, 1.0]] for a in al]}, verbose=0)
def mod_dirac(S, T, V, W):
    e = eigh(np.block([[V, T], [T, W/(4*C*C)-T]]), np.block([[S, 0*S], [0*S, T/(2*C*C)]]),
             eigvals_only=True)
    return e[e > -C*C]
esf = mod_dirac(*[mol.intor('int1e_'+s) for s in ('ovlp', 'kin', 'nuc', 'pnucp')])
eso = mod_dirac(mol.intor('int1e_ovlp_spinor'), 0.5*mol.intor('int1e_spsp_spinor'),
                mol.intor('int1e_nuc_spinor'), mol.intor('int1e_spnucsp_spinor'))
my0, my1 = gch.levels(-54/mesh.r, 0, 1, 54), gch.levels(-54/mesh.r, 1, 1, 54)
assert np.allclose(esf[:3], my0[1][0][0], rtol=1e-8)
assert np.allclose(eso[:2], my1[1][0][0], rtol=1e-8) and np.allclose(eso[2:6], my1[-2][0][0], rtol=1e-8)
print(f"test 3D integrals, Z=54 2p: SF {esf[0]:.5f}, p1/2 {eso[0]:.5f}, p3/2 {eso[2]:.5f} Eh")
# neon against an independent Gaussian-basis LDA calculation
ne = run_scf(mesh, 10, None, [2, 1], None)
bas = [[0, [0.08*2.0**i, 1.0]] for i in range(24)] + [[1, [0.06*2.0**i, 1.0]] for i in range(15)]
mol = gto.M(atom='Ne 0 0 0', basis={'Ne': bas}, verbose=0)
mf = dft.RKS(mol); mf.xc = 'lda,vwn'; mf.chkfile = None
mf.grids.atom_grid = {'Ne': (200, 50)}; mf.grids.prune = None
Eg = mf.kernel()
xn = np.linspace(0.1, 2.5, 25); unit = np.array([0.36, 0.48, 0.8])
mo = dft.numint.eval_ao(mol, xn[:, None]*unit, deriv=1)@mf.mo_coeff[:, mf.mo_occ > 0]
eg = elf_from(2*(mo[0]**2).sum(1), ((4*(mo[0]*mo[1:4]).sum(2))**2).sum(0), (mo[1:4]**2).sum((0, 2)))
dne = abs(eg - fields(parts(mesh, ne['orbs'], xn), xn)['elf']).max()
assert mf.converged and abs(Eg-ne['E']) < 5e-4 and dne < 5e-3
print(f"test Ne LDA: splines {ne['E']:.5f}, Gaussians {Eg:.5f} Eh, max ELF diff {dne:.1e}")

atoms = {'Xe': (54, 132, [5, 4, 2]), 'Rn': (86, 222, [6, 5, 3, 1]), 'Og': (118, 294, [7, 6, 4, 2])}
res, drop, share, hyb = {}, {}, {}, {}
for at, (Z, A, sh) in atoms.items():
    n0, vee = sh[0], None
    print(f"{at}: Z={Z} A={A} rms={rms_of(A)*BOHR_FM:.3f} fm; eps (Eh), <r> (bohr) of {n0}s {n0}p1/2 {n0}p3/2")
    for lev, lam in (('NR', None), ('SF', 0), ('Dirac', 1)):
        s = run_scf(mesh, Z, A, sh, lam, vee); vee = s['vee']
        s['pt'] = parts(mesh, s['orbs'], xs); s.update(fields(s['pt'], xs)); s.update(extrema(s['elf']))
        res[at, lev] = s
        o = [s['orbs'][n0, k] for k in (-1, 1, -2)]
        print(f" {lev}: E={s['E']:.2f} eps " + " ".join(f"{q[0]:.4f}" for q in o) + " <r> "
              + " ".join(f"{np.sum(mesh.w*mesh.r*q[3]):.3f}" for q in o))
        nval = Z - float(CubicSpline(mesh.r, mesh.cumul(s['n']))(xs[s['imin']]))
        assert xs[s['imax']] > 1.8 and xs[s['imin']] > 1.0   # the extrema belong to the valence shell
        print(f"  ELF min {s['elf'][s['imin']]:.3f} at {xs[s['imin']]:.2f}, max {s['elf'][s['imax']]:.3f} at "
              f"{xs[s['imax']]:.2f} bohr, C={s['C']:.3f}, N_out={nval:.2f}; next max "
              f"{s['elf'][s['imax2']]:.3f} at {xs[s['imax2']]:.2f}, C2={s['C2']:.3f}")
    d, f = res[at, 'Dirac'], res[at, 'SF']
    mix = {key: (d if key[:2] in ((n0, 1), (n0, -2)) else f)['pt'][key] for key in f['pt']}
    hyb[at] = extrema(fields(mix, xs)['elf'])['C']
    D = d['tau'] - d['drho']**2/(8*d['rho'])
    share[at] = (pair_term(d['pt'][n0, 1, 0], d['pt'][n0, -2, 0], d['rho'])/D)[d['imax']]
    drop[at] = f['C'] - d['C']; spl = d['orbs'][n0, -2][0] - d['orbs'][n0, 1][0]
    print(f" p splitting {spl:.4f} Eh = {spl*EV:.2f} eV; C(SF)-C(Dirac)={drop[at]:.4f}")
    print(f" C with only {n0}p split {hyb[at]:.4f}; p1/2-p3/2 share of D at max {share[at]:.4f}")
assert res['Xe', 'Dirac']['C'] > res['Rn', 'Dirac']['C'] > res['Og', 'Dirac']['C']
assert drop['Og'] > drop['Rn'] > abs(drop['Xe'])
assert share['Og'] > share['Rn'] > share['Xe'] and hyb['Og'] < res['Og', 'SF']['C']

og, ogs = res['Og', 'Dirac'], res['Og', 'SF']
# shooting on the first-order radial Dirac equations in the converged Og potential
vs = CubicSpline(np.log(mesh.r), og['vee']); sx = math.sqrt(1.5)/rms_of(294)
pot = lambda t: -118*math.erf(sx*math.exp(t))*math.exp(-t) + float(vs(t))
def mismatch(E, k):
    def rhs(t, y):
        rr, u = math.exp(t), (E-pot(t))/C
        return [-k*y[0] + rr*(2*C+u)*y[1], k*y[1] - rr*u*y[0]]
    t0, t1, tm = math.log(1e-6), math.log(20.0), math.log(2.5); u0 = (E-pot(t0))/C
    y0 = [1.0, -u0*1e-6/(1-2*k)] if k < 0 else [(2*C+u0)*1e-6/(2*k+1), 1.0]
    yo = solve_ivp(rhs, [t0, tm], y0, method='DOP853', rtol=1e-9, atol=1e-14).y[:, -1]
    yi = solve_ivp(rhs, [t1, tm], [1.0, (k/20-math.sqrt(-2*E))/(2*C)], method='DOP853',
                   rtol=1e-9, atol=1e-14).y[:, -1]
    return yi[1]/yi[0] - yo[1]/yo[0]
for k in (1, -2):
    E0, de = og['orbs'][7, k][0], 1e-4
    fa, fb = mismatch(E0-de, k), mismatch(E0+de, k); Es = E0-de - 2*de*fa/(fb-fa)
    assert abs(Es-E0) < 2e-5
    print(f"test shooting Og 7p kappa={k}: {Es:.6f} vs basis {E0:.6f} Eh")
# rho, tau, ELF from explicit 3D spinors with finite-difference gradients
def ylm(l, mm, p):
    if abs(mm) > l: return np.zeros(len(p), complex)
    a = abs(mm)
    y = math.sqrt((2*l+1)/(4*np.pi)*math.factorial(l-a)/math.factorial(l+a))*lpmv(
        a, l, p[:, 2]/np.linalg.norm(p, axis=1))*np.exp(1j*a*np.arctan2(p[:, 1], p[:, 0]))
    return y if mm >= 0 else (-1)**a*y.conj()
for r0 in (0.02, 0.6, 2.3):
    h = 1e-4*r0; pts = r0*unit + h*np.vstack([np.zeros(3), np.eye(3), -np.eye(3)])
    rho, tau = np.zeros(7), 0.0
    for k, R, _ in parts(mesh, og['orbs'], np.linalg.norm(pts, axis=1)).values():
        l = l_of(k)
        for ml in range(-abs(k), abs(k)):      # m = ml + 1/2
            cp, cm = math.sqrt((l+ml+1)/(2*l+1)), math.sqrt((l-ml)/(2*l+1))
            cu, cd = (cp, cm) if k < 0 else (-cm, cp)
            for psi in (cu*R*ylm(l, ml, pts), cd*R*ylm(l, ml+1, pts)):
                rho += abs(psi)**2; tau += 0.5*np.sum(abs((psi[1:4]-psi[4:])/(2*h))**2)
    x0 = np.array([r0]); fl = fields(parts(mesh, og['orbs'], x0), x0)
    e3 = elf_from(rho[0], np.sum(((rho[1:4]-rho[4:])/(2*h))**2), tau)
    assert abs(rho[0]/fl['rho'][0]-1) < 1e-9 and abs(tau/fl['tau'][0]-1) < 1e-5 and abs(e3-fl['elf'][0]) < 1e-5
    print(f"test 3D spinors Og r={r0} bohr: ELF {e3:.6f} vs radial {fl['elf'][0]:.6f}")
# Lagrange identity
pl = list(og['pt'].values())
Dp = og['cen'] + sum(pair_term(pl[i], pl[j], og['rho']) for i in range(len(pl)) for j in range(i))
assert np.allclose(Dp, og['tau']-og['drho']**2/(8*og['rho']), rtol=1e-8) and Dp.min() > 0
# scaling with spin-orbit strength in the fixed SF potential of Og
win = (xs > 1) & (xs < 5); nrm, sp = [], []
for lam in (0.05, 0.1):
    ob = orbitals(mesh, ogs['V'], atoms['Og'][2], lam, 118)
    de = fields(parts(mesh, ob, xs), xs)['elf'] - ogs['elf']
    nrm.append(np.sqrt(np.mean(de[win]**2))); sp.append(ob[7, -2][0]-ob[7, 1][0])
assert 3.4 < nrm[1]/nrm[0] < 4.6 and 1.85 < sp[1]/sp[0] < 2.15
print(f"test lam 0.05 -> 0.1: 7p splitting ratio {sp[1]/sp[0]:.3f}, rms ELF change ratio {nrm[1]/nrm[0]:.3f}")
# small components in the valence region; mesh convergence
dl = abs(fields(parts(mesh, og['orbs'], xs, False), xs)['elf']-og['elf'])[xs > 1].max()
m2 = Mesh(56, rmax=22.0)
o2 = run_scf(m2, 118, 294, atoms['Og'][2], 1, vs(np.log(m2.r)))
dm = abs(fields(parts(m2, o2['orbs'], xs), xs)['elf']-og['elf']).max()
assert dl < 5e-3 and dm < 2e-3
print(f"test Og: max ELF change, no small comp. (r>1) {dl:.1e}; coarser mesh {dm:.1e}")
# worked example at the Dirac valence maximum of Og
i = og['imax']
print(f"Og at r = {xs[i]:.3f} bohr (rho bohr^-3, rho' bohr^-4, tau, D in Eh bohr^-3)")
for lev, s in (('SF', ogs), ('Dirac', og)):
    rh, dr, ta = s['rho'][i], s['drho'][i], s['tau'][i]; tw = dr*dr/(8*rh); D0 = CF*rh**(5/3)
    pp = pair_term(s['pt'][7, 1, 0], s['pt'][7, -2, 0], s['rho'])[i]
    print(f" {lev}: rho={rh:.5e} rho'={dr:.5e} tau={ta:.5e} tauW={tw:.5e}")
    print(f"  D={ta-tw:.5e} D0={D0:.5e} chi={(ta-tw)/D0:.4f} ELF={s['elf'][i]:.4f} tauW/tau={tw/ta:.3f}")
    print(f"  D parts: centrifugal {s['cen'][i]:.4e}, 7p-7p {pp:.4e}, rest {ta-tw-s['cen'][i]-pp:.4e}")
assert tw/ta > 0.3    # a uniform gas has tauW = 0
print(f"Og Dirac density ratio, last ELF min / last ELF max: {og['rho'][og['imin']]/og['rho'][i]:.2f}")
tab = [1.0, 1.5, 2.0, 2.5, 3.0, 4.0, 5.0]
print("Og ELF at r (bohr) = " + " ".join(f"{t:.1f}" for t in tab))
for lev in ('NR', 'SF', 'Dirac'):
    print(f" {lev}: " + " ".join(f"{v:.3f}" for v in np.interp(tab, xs, res['Og', lev]['elf'])))
print("finished without a failed check")
```

Running it gives:

```
c = 137.035999 a.u., CF = 2.871234, 1 Eh = 27.2114 eV
test Sommerfeld Z=54: max relative error 7.9e-10
test 3D integrals, Z=54 2p: SF -372.97896, p1/2 -383.65823, p3/2 -367.98764 Eh
test Ne LDA: splines -128.23348, Gaussians -128.23347 Eh, max ELF diff 1.3e-04
Xe: Z=54 A=132 rms=4.827 fm; eps (Eh), <r> (bohr) of 5s 5p1/2 5p3/2
 NR: E=-7228.75 eps -0.6721 -0.3098 -0.3098 <r> 1.936 2.327 2.327
  ELF min 0.240 at 1.35, max 0.826 at 2.41 bohr, C=0.586, N_out=8.26; next max 0.777 at 0.76, C2=0.588
 SF: E=-7442.58 eps -0.7334 -0.3083 -0.3083 <r> 1.855 2.309 2.309
  ELF min 0.267 at 1.33, max 0.807 at 2.38 bohr, C=0.540, N_out=8.35; next max 0.768 at 0.75, C2=0.575
 Dirac: E=-7444.08 eps -0.7334 -0.3405 -0.2938 <r> 1.856 2.228 2.351
  ELF min 0.268 at 1.33, max 0.805 at 2.38 bohr, C=0.537, N_out=8.35; next max 0.767 at 0.75, C2=0.573
 p splitting 0.0466 Eh = 1.27 eV; C(SF)-C(Dirac)=0.0026
 C with only 5p split 0.5375; p1/2-p3/2 share of D at max 0.0024
Rn: Z=86 A=222 rms=5.632 fm; eps (Eh), <r> (bohr) of 6s 6p1/2 6p3/2
 NR: E=-21860.43 eps -0.6265 -0.2932 -0.2932 <r> 2.101 2.528 2.528
  ELF min 0.277 at 1.53, max 0.810 at 2.68 bohr, C=0.533, N_out=8.38; next max 0.718 at 0.94, C2=0.448
 SF: E=-23563.28 eps -0.8079 -0.2911 -0.2911 <r> 1.862 2.469 2.469
  ELF min 0.358 at 1.46, max 0.743 at 2.60 bohr, C=0.385, N_out=8.73; next max 0.662 at 0.90, C2=0.345
 Dirac: E=-23599.97 eps -0.8074 -0.3887 -0.2557 <r> 1.864 2.228 2.594
  ELF min 0.368 at 1.46, max 0.728 at 2.58 bohr, C=0.360, N_out=8.72; next max 0.655 at 0.90, C2=0.333
 p splitting 0.1331 Eh = 3.62 eV; C(SF)-C(Dirac)=0.0252
 C with only 6p split 0.3629; p1/2-p3/2 share of D at max 0.0186
Og: Z=118 A=294 rms=6.129 fm; eps (Eh), <r> (bohr) of 7s 7p1/2 7p3/2
 NR: E=-46312.57 eps -0.5539 -0.2740 -0.2740 <r> 2.354 2.796 2.796
  ELF min 0.285 at 1.77, max 0.807 at 3.03 bohr, C=0.522, N_out=8.40; next max 0.678 at 1.14, C2=0.350
 SF: E=-54353.95 eps -1.0075 -0.2722 -0.2722 <r> 1.799 2.665 2.665
  ELF min 0.454 at 1.63, max 0.649 at 2.91 bohr, C=0.194, N_out=8.96; next max 0.550 at 1.08, C2=0.108
 Dirac: E=-54819.49 eps -1.0001 -0.5465 -0.2096 <r> 1.808 2.088 2.969
  ELF min 0.505 at 1.69, max 0.550 at 2.79 bohr, C=0.045, N_out=8.24; next max 0.528 at 1.19, C2=0.076
 p splitting 0.3369 Eh = 9.17 eV; C(SF)-C(Dirac)=0.1489
 C with only 7p split 0.0571; p1/2-p3/2 share of D at max 0.0761
test shooting Og 7p kappa=1: -0.546473 vs basis -0.546473 Eh
test shooting Og 7p kappa=-2: -0.209559 vs basis -0.209559 Eh
test 3D spinors Og r=0.02 bohr: ELF 0.570830 vs radial 0.570830
test 3D spinors Og r=0.6 bohr: ELF 0.563024 vs radial 0.563024
test 3D spinors Og r=2.3 bohr: ELF 0.533965 vs radial 0.533965
test lam 0.05 -> 0.1: 7p splitting ratio 2.023, rms ELF change ratio 3.973
test Og: max ELF change, no small comp. (r>1) 4.8e-05; coarser mesh 2.3e-05
Og at r = 2.790 bohr (rho bohr^-3, rho' bohr^-4, tau, D in Eh bohr^-3)
 SF: rho=2.95697e-02 rho'=-5.15476e-02 tau=1.72404e-02 tauW=1.12326e-02
  D=6.00781e-03 D0=8.11856e-03 chi=0.7400 ELF=0.6462 tauW/tau=0.652
  D parts: centrifugal 3.9728e-03, 7p-7p 0.0000e+00, rest 2.0350e-03
 Dirac: rho=2.73364e-02 rho'=-4.76662e-02 tau=1.68310e-02 tauW=1.03894e-02
  D=6.44160e-03 D0=7.12260e-03 chi=0.9044 ELF=0.5501 tauW/tau=0.617
  D parts: centrifugal 3.7152e-03, 7p-7p 4.8992e-04, rest 2.2364e-03
Og Dirac density ratio, last ELF min / last ELF max: 9.57
Og ELF at r (bohr) = 1.0 1.5 2.0 2.5 3.0 4.0 5.0
 NR: 0.597 0.412 0.361 0.711 0.807 0.644 0.290
 SF: 0.539 0.463 0.510 0.619 0.647 0.489 0.212
 Dirac: 0.504 0.510 0.515 0.544 0.547 0.436 0.234
finished without a failed check
```
